# Jaynes-Cummings Collapse and Revival Times with Their First Corrections: a program that tests the result

```python
"""
Collapse and revival in the resonant Jaynes-Cummings model.

H = omega a^+a + (omega/2) sigma_z + g (a sigma_+ + a^+ sigma_-), hbar = 1.
The atom starts excited, the mode in a coherent state of mean photon number
nbar. Result under test, for nbar >> 1:
  collapse: envelope exp(-(g t)^2/2), 1/e time sqrt(2)/g for every nbar;
  revival k: centre 2 pi k sqrt(nbar)/g, height (1+pi^2 k^2)^(-1/4),
             1/e half-width sqrt(2 (1+pi^2 k^2))/g.
tau = g t is the dimensionless time. The envelope is the modulus of the
photon-number average of exp(2 i tau sqrt(n+1)).
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln
from scipy.stats import poisson


def photon_distribution(nbar):
    n = np.arange(int(nbar + 12 * np.sqrt(nbar) + 20))
    return n, poisson.pmf(n, nbar)


def envelope(tau, n, p):
    return abs(np.sum(p * np.exp(2j * tau * np.sqrt(n + 1.0))))


def collapse_time(n, p, upper):
    return brentq(lambda tau: envelope(tau, n, p) - np.exp(-1), 0.1, upper)


def revival_peak(n, p, centre):
    found = minimize_scalar(lambda tau: -envelope(tau, n, p),
                            bounds=(centre - 4, centre + 4),
                            method="bounded", options={"xatol": 1e-7})
    return found.x, -found.fun


def revival_half_width(n, p, peak, height):
    def excess(tau):
        return envelope(tau, n, p) - height * np.exp(-1)
    return 0.5 * (brentq(excess, peak, peak + 12)
                  - brentq(excess, peak - 12, peak))


# Model parameters of the worked example
omega = 1.0       # eV
g = 1.0e-4        # eV
nbar = 100
ps_per_unit = constants.hbar / constants.e * 1e12   # one hbar/eV in ps

# Full Hamiltonian in the product basis: excited block, then ground block
size = 221
a = np.diag(np.sqrt(np.arange(1.0, size)), 1)
number = np.diag(np.arange(float(size)))
raise_atom = np.array([[0.0, 1.0], [0.0, 0.0]])
sigma_z = np.diag([1.0, -1.0])
H = (omega * np.kron(np.eye(2), number)
     + 0.5 * omega * np.kron(sigma_z, np.eye(size))
     + g * (np.kron(raise_atom, a) + np.kron(raise_atom.T, a.T)))
energies, states = np.linalg.eigh(H)
initial = np.zeros(2 * size)
initial[:size] = np.sqrt(poisson.pmf(np.arange(size), nbar))
overlaps = states.T @ initial


def full_inversion(tau):
    phases = np.exp(-1j * np.outer(energies, tau / g))
    psi = states @ (overlaps[:, None] * phases)
    prob = np.abs(psi) ** 2
    return prob[:size].sum(axis=0) - prob[size:].sum(axis=0)


n, p = photon_distribution(nbar)
tau_early = np.linspace(0, 4, 401)
tau_late = np.linspace(52, 74, 2201)
tau_all = np.concatenate([tau_early, tau_late])
W_full = full_inversion(tau_all)
W_sum = np.cos(2 * np.outer(tau_all, np.sqrt(n + 1.0))) @ p
sum_error = np.max(np.abs(W_full - W_sum))
# Rounding in the energies is multiplied by times near 1e6 hbar/eV
assert sum_error < 1e-5

print("WORKED EXAMPLE (model parameters)")
print(f"mode energy omega = {omega:.1f} eV")
print(f"coupling g = {g:.1e} eV")
print(f"mean photon number nbar = {nbar}")
print(f"g sqrt(nbar)/omega = {g*np.sqrt(nbar)/omega:.1e}")
print(f"largest |W(full H) - W(sum over n)| = {sum_error:.1e}")

# Scaling with photon number; neglected terms are of relative order 1/nbar
print("TABLE in tau = g t (dimensionless)")
print("nbar  spread/g  collapse  revival  2pi*sqrt(nbar)  height  halfwidth")
results = {}
for mean in (25, 100, 400, 1600):
    m, q = photon_distribution(mean)
    root = np.sqrt(m + 1.0)
    spread = 2 * np.sqrt(q @ root**2 - (q @ root)**2)
    tc = collapse_time(m, q, 3.0)
    centre = 2 * np.pi * np.sqrt(mean)
    tr, height = revival_peak(m, q, centre)
    width = revival_half_width(m, q, tr, height)
    results[mean] = (tc, tr, height)
    assert abs(spread - 1) < 2 / mean
    assert abs(tc - np.sqrt(2)) < 3 / mean
    assert abs(tr - centre) < 6 / np.sqrt(mean)
    assert abs(height - (1 + np.pi**2) ** -0.25) < 2 / mean
    assert abs(width - np.sqrt(2 * (1 + np.pi**2))) < 20 / mean
    print(f"{mean:4d}  {spread:.4f}    {tc:.4f}    {tr:8.3f} {centre:8.3f}"
          f"        {height:.4f}  {width:.3f}")
print(f"estimated collapse tau = sqrt(2) = {np.sqrt(2):.4f}")
print(f"estimated first-revival height = {(1+np.pi**2)**-0.25:.4f}")
print(f"estimated first-revival 1/e half-width in tau = "
      f"{np.sqrt(2*(1+np.pi**2)):.3f}")

# Shape of the collapse and the quiet interval that follows it
shape_error = max(abs(envelope(t, n, p) - np.exp(-t**2 / 2))
                  for t in np.linspace(0, 4, 201))
quiet = max(envelope(t, n, p) for t in np.linspace(6, 35, 1001))
assert shape_error < 2 / nbar
assert quiet < 1e-4
print("FURTHER CHECKS at nbar = 100")
print(f"largest error of Gaussian collapse envelope = {shape_error:.1e}")
print(f"largest envelope for tau from 6 to 35 = {quiet:.1e}")

# Second revival
t2, h2 = revival_peak(n, p, 4 * np.pi * np.sqrt(nbar))
h2_estimate = (1 + 4 * np.pi**2) ** -0.25
assert abs(t2 - 4 * np.pi * np.sqrt(nbar)) < 12 / np.sqrt(nbar)
assert abs(h2 - h2_estimate) < 4 / nbar
print(f"second revival: tau = {t2:.3f}, estimate "
      f"{4*np.pi*np.sqrt(nbar):.3f}")
print(f"second revival: height = {h2:.4f}, estimate {h2_estimate:.4f}")

# Control: a continuous photon number collapses alike but never revives
tc, tr, height = results[nbar]
step = 0.01
x = np.arange(0, n[-1], step)
density = np.exp(x * np.log(nbar) - nbar - gammaln(x + 1)) * step
smooth_collapse = envelope(tc, x, density)
smooth_revival = envelope(tr, x, density)
assert abs(smooth_collapse - np.exp(-1)) < 1e-6
assert smooth_revival < 1e-6
print(f"continuous n: envelope at collapse time = {smooth_collapse:.4f}")
print(f"continuous n: envelope at revival time below 1e-6: "
      f"{smooth_revival < 1e-6}")

# Control: with a fixed photon spread the collapse time depends on nbar
fixed_spread = 5.0
print(f"CONTROL: Gaussian photon distribution, spread {fixed_spread:.0f}")
for mean in (100, 400):
    m = np.arange(mean - 60, mean + 61)
    q = np.exp(-(m - mean) ** 2 / (2 * fixed_spread**2))
    q /= q.sum()
    estimate = np.sqrt(2 * mean) / fixed_spread
    found = collapse_time(m, q, 2 * estimate)
    assert abs(found - estimate) < 0.05
    print(f"nbar = {mean}: collapse tau = {found:.3f}, "
          f"estimate {estimate:.3f}")

# Physical times and the revival seen in the full Hamiltonian
period = np.pi / (g * np.sqrt(nbar + 1))
collapse = np.sqrt(2) / g
revival = 2 * np.pi * np.sqrt(nbar) / g
W_late = np.abs(W_full[len(tau_early):])
best = np.argmax(W_late)
assert abs(W_late[best] - height) < 0.01
assert abs(tau_late[best] - tr) < 0.2
print("TIMES of the worked example")
print(f"Rabi period at n = nbar: {period:.0f} hbar/eV")
print(f"Rabi cycles within the collapse time: {collapse/period:.2f}")
print(f"estimated collapse time: {collapse:.0f} hbar/eV "
      f"= {collapse*ps_per_unit:.2f} ps")
print(f"estimated revival time: {revival:.0f} hbar/eV "
      f"= {revival*ps_per_unit:.1f} ps")
print(f"envelope peak of revival, computed: {tr/g:.0f} hbar/eV "
      f"= {tr/g*ps_per_unit:.1f} ps")
print(f"revival time / collapse time (estimates): {revival/collapse:.1f}")
print(f"largest |W| in first revival, full H: {W_late[best]:.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
WORKED EXAMPLE (model parameters)
mode energy omega = 1.0 eV
coupling g = 1.0e-04 eV
mean photon number nbar = 100
g sqrt(nbar)/omega = 1.0e-03
largest |W(full H) - W(sum over n)| = 3.4e-09
TABLE in tau = g t (dimensionless)
nbar  spread/g  collapse  revival  2pi*sqrt(nbar)  height  halfwidth
  25  0.9873    1.4365      32.001   31.416        0.5587  4.600
 100  0.9969    1.4198      63.130   62.832        0.5528  4.646
 400  0.9992    1.4156     125.813  125.664        0.5512  4.658
1600  0.9998    1.4146     251.402  251.327        0.5509  4.662
estimated collapse tau = sqrt(2) = 1.4142
estimated first-revival height = 0.5507
estimated first-revival 1/e half-width in tau = 4.663
FURTHER CHECKS at nbar = 100
largest error of Gaussian collapse envelope = 3.0e-03
largest envelope for tau from 6 to 35 = 2.7e-08
second revival: tau = 126.280, estimate 125.664
second revival: height = 0.3980, estimate 0.3965
continuous n: envelope at collapse time = 0.3679
continuous n: envelope at revival time below 1e-6: True
CONTROL: Gaussian photon distribution, spread 5
nbar = 100: collapse tau = 2.843, estimate 2.828
nbar = 400: collapse tau = 5.664, estimate 5.657
TIMES of the worked example
Rabi period at n = nbar: 3126 hbar/eV
Rabi cycles within the collapse time: 4.52
estimated collapse time: 14142 hbar/eV = 9.31 ps
estimated revival time: 628319 hbar/eV = 413.6 ps
envelope peak of revival, computed: 631297 hbar/eV = 415.5 ps
revival time / collapse time (estimates): 44.4
largest |W| in first revival, full H: 0.552
ALL CHECKS PASSED
```
